# Mean spacing ratio of uncorrelated levels in a localised flake

## Problem

A small flake of a two-dimensional semiconductor contains $N$ defect sites. When its states are strongly localised, each electron level belongs essentially to one site, and levels of distant sites know nothing of each other. Model this by drawing $N\ge 3$ energies independently and uniformly from a window of width $W$, then sorting them. For three consecutive levels let $a$ and $b$ be the two adjacent spacings, and define

$$r=\frac{\min(a,b)}{\max(a,b)},\qquad 0\le r\le 1 .$$

(a) Find the mean $\langle r\rangle$, every triple of consecutive levels counting equally.

(b) Does the answer survive when the level density is not uniform?

(c) Under what conditions does a real flake follow the model, and what does a measured $\langle r\rangle$ say about localisation?

Levels are counted for one spin species. With both members of an exact spin pair included, every second spacing would vanish and $r$ would be zero for every triple.

## A tempting solution

Take $N$ large at fixed density $\rho=N/W$. The probability that a stretch of length $s$ beyond a given level is empty is

$$\left(1-\frac{s}{W}\right)^{N-1}\to e^{-\rho s}.$$

Adjacent spacings are then independent exponential variables of mean $1/\rho$. The smaller one exceeds $s$ when both do, which has probability $e^{-2\rho s}$, so

$$\langle\min\rangle=\int_0^\infty e^{-2\rho s}\,ds=\frac{1}{2\rho}.$$

Since $\min+\max=a+b$, whose mean is $2/\rho$,

$$\langle\max\rangle=\frac{2}{\rho}-\frac{1}{2\rho}=\frac{3}{2\rho}.$$

Dividing the two gives $\langle r\rangle=1/3$. The density cancels, as it should for a dimensionless ratio, and the number looks reasonable.

## Where it fails

Both means are correct. The fault is the last division, which replaces the mean of a ratio by the ratio of two means. Because $\min=r\max$,

$$\frac{\langle\min\rangle}{\langle\max\rangle}=\frac{\langle r\,\max\rangle}{\langle\max\rangle}.$$

This is an average of $r$ in which each triple is weighted by its larger spacing, whereas the question gives every triple the same weight. The two averages agree only if $r$ and $\max$ are uncorrelated. They are not: with $S=a+b$ we have $S=\max\,(1+r)$, so

$$\max=\frac{S}{1+r}.$$

At a given $S$, a triple with small $r$ has a large $\max$ and is overweighted. One should therefore expect $1/3$ to be too low. The distribution of $r$ itself is needed.

## Solution of (a)

**Joint density of the two spacings.** Large $N$ is not required. Choose which level sits at $x$, which at $x+a$ and which at $x+a+b$: there are $N(N-1)(N-2)$ ordered choices, each with probability density $1/W^3$. The three are consecutive if the other $N-3$ levels avoid the interval of length $S=a+b$, which has probability $(1-S/W)^{N-3}$. The lowest level can lie anywhere from $0$ to $W-S$, and integrating over $x$ gives a factor $W-S=W(1-S/W)$. The expected number of consecutive triples per unit $a$ and $b$ is therefore

$$\frac{N(N-1)(N-2)}{W^2}\left(1-\frac{S}{W}\right)^{N-2}.$$

Every spectrum has $N-2$ such triples. Dividing by this number gives the probability density for a triple picked at random,

$$p(a,b)=\frac{N(N-1)}{W^2}\left(1-\frac{a+b}{W}\right)^{N-2},\qquad a+b<W .$$

For $N\to\infty$ at fixed $\rho$ it becomes $\rho^2e^{-\rho(a+b)}$, the Poisson process used above.

**Removing the scale.** The density depends on $a$ and $b$ through their sum alone. Let $u=a/S$, so that $a=uS$ and $b=(1-u)S$. The Jacobian is

$$\left|\frac{\partial(a,b)}{\partial(u,S)}\right|=\left|\,S(1-u)-u(-S)\,\right|=S .$$

The density in the new variables is $S\,p$, with $p$ a function of $S$ only. It does not contain $u$. Hence $u$ is uniform on $(0,1)$ and independent of $S$: given the outer two levels, the middle one is equally likely to be anywhere between them.

**Distribution of the ratio.** The smaller share $v=\min(u,1-u)$ is uniform on $(0,\tfrac12)$ with density 2, and $r=v/(1-v)$. This function increases with $v$, and $r<x$ means $v<x/(1+x)$. So

$$\mathrm{Prob}(r<x)=\frac{2x}{1+x},\qquad P(r)=\frac{2}{(1+r)^2}.$$

At $r=0$ the density is 2, its largest value. Near-degenerate levels are not suppressed, because nothing makes independent levels avoid each other.

**Mean.** Write the numerator as $r=(1+r)-1$:

$$\langle r\rangle=\int_0^1\frac{2r}{(1+r)^2}\,dr
=2\int_0^1\left[\frac{1}{1+r}-\frac{1}{(1+r)^2}\right]dr .$$

The first integral is $\ln 2$ and the second is $1-\tfrac12=\tfrac12$. Therefore

$$\boxed{\langle r\rangle=2\ln 2-1\approx 0.3863}$$

for every $N\ge3$. The smallest case can be sampled directly: 300,000 sets of three random levels gave $0.3865\pm0.0005$, where the uncertainty, here and below, is one standard error.

**Spread.** With $r^2=(1+r)^2-2(1+r)+1$,

$$\langle r^2\rangle=2\left(1-2\ln2+\tfrac12\right)=3-4\ln 2 .$$

Subtracting $(2\ln2-1)^2=4\ln^22-4\ln2+1$ leaves the variance $2-4\ln^2 2$, a standard deviation of 0.280. A single ratio says little; many must be averaged.

**The wrong answer recovered.** Since $r$ is independent of $S$, the averages of $\min=Sr/(1+r)$ and $\max=S/(1+r)$ factorise:

$$\left\langle\frac{1}{1+r}\right\rangle=\int_0^1\frac{2\,dr}{(1+r)^3}=\frac34,\qquad
\left\langle\frac{r}{1+r}\right\rangle=1-\frac34=\frac14 .$$

Their quotient is $1/3$, as before. The covariance of $r$ and $\max$ is $\langle S\rangle(\tfrac14-\tfrac34\times0.3863)=-0.040\,\langle S\rangle$. It is negative, which confirms the direction of the error.

## Solution of (b)

The uniform position of the middle level requires a density that hardly changes between the outer two. An exponential band tail shows what happens otherwise. Let $E>0$ be the depth into the gap, and draw levels independently with density $e^{-E/E_0}/E_0$. Sort them as $E_1<\dots<E_N$ and put $g_1=E_1$ and $g_j=E_j-E_{j-1}$ for $j>1$. The gap $g_j$ contributes to $E_j,\dots,E_N$, so

$$\sum_i E_i=\sum_j (N-j+1)\,g_j .$$

The change from levels to gaps has unit Jacobian. The joint density thus factorises, and the gaps are independent exponentials with rates $(N-j+1)/E_0$. A gap with $k$ levels on its outer side, including the one that bounds it, has rate $k/E_0$; its inner neighbour has rate $(k+1)/E_0$.

Let the outer gap $a$ have rate $\alpha$, the inner gap $b$ rate $\beta$, and $c=\beta/\alpha=(k+1)/k$. When $a<b$, put $a=rb$, so $da=b\,dr$, and integrate over $b$:

$$\int_0^\infty \alpha\beta\, b\,e^{-b(\alpha r+\beta)}\,db=\frac{\alpha\beta}{(\alpha r+\beta)^2}=\frac{c}{(r+c)^2}.$$

The case $b<a$ follows by exchanging $\alpha$ and $\beta$, which gives $c/(1+cr)^2$. The two contributions to the mean are

$$c\int_0^1\frac{r\,dr}{(r+c)^2}=c\ln\!\left(1+\frac1c\right)-\frac{c}{1+c},$$

$$c\int_0^1\frac{r\,dr}{(1+cr)^2}=\frac{\ln(1+c)}{c}-\frac{1}{1+c}.$$

The subtracted fractions add to one, so

$$\langle r\rangle_k=c\ln\!\left(1+\frac1c\right)+\frac{\ln(1+c)}{c}-1 .$$

For $c=1$ this returns $2\ln2-1$. To see the approach, put $c=e^h$ and $g(h)=e^h\ln(1+e^{-h})$. Then $\langle r\rangle_k=g(h)+g(-h)-1$, which is even in $h$: exchanging the two gaps leaves $r$ unchanged, so no linear term can appear. Differentiating,

$$g'=g-\frac{1}{1+e^{-h}},\qquad g''=g'-\frac{e^{-h}}{(1+e^{-h})^2},$$

so $g''(0)=\ln2-\tfrac12-\tfrac14$. To second order,

$$\langle r\rangle_k\approx 2\ln2-1+\left(\ln2-\tfrac34\right)h^2,\qquad h=\ln\frac{k+1}{k}\approx\frac1k .$$

The coefficient is $-0.057$. The outermost triple, $k=1$, has $\langle r\rangle=0.3602$, visibly low. At $k=10$ the shift is already only $-0.0005$. In this tail the benchmark is safe except for the last few levels, and no rescaling of the spectrum to constant density is needed.

## Solution of (c)

**Why localisation gives independent levels.** With no hopping between sites, the levels are the site energies. If these are independent and uniform, part (a) applies without approximation. Hopping $t$ adds repulsion. Two neighbouring sites at equal energy split by $2t$. Two resonant sites joined through a third, detuned by $D$, split less. Their antisymmetric combination does not couple to the middle site and stays at zero, while the symmetric one couples to it with strength $\sqrt2\,t$ and moves to $\tfrac12(D-\sqrt{D^2+8t^2})$. The splitting is

$$\frac{\sqrt{D^2+8t^2}-D}{2}\approx\frac{2t^2}{D}\qquad(t\ll D).$$

Repulsion matters when such a splitting is comparable with the mean level spacing. In a large, strongly localised flake, neighbours in energy are mostly far apart in space, and few pairs are affected.

**A flake in numbers.** Take $20\times20$ sites at a pitch of 3 nm, a flake of side 60 nm. Each site has one orbital, nearest neighbours are coupled by $t=2$ meV, edges are open, and site energies are uniform over a full width of 150 meV. Independent levels would have mean spacing $150/401=0.374$ meV. Numerical diagonalisation of 50 random flakes gave 0.379 meV in the middle half of the spectrum, the part used for all flake results here.

A resonant nearest-neighbour pair splits by 4 meV, over ten spacings, but a given site has at most 4 such neighbours among 399 others, about 1%. Through one site detuned by 37.5 meV the splitting is $2\times2^2/37.5=0.21$ meV, about half a spacing. Repulsion is present but rare, and the flakes gave

$$\langle r\rangle=0.388\pm0.003,$$

in agreement with the benchmark. The participation number $1/\sum_i|\psi_i|^4$, which counts the sites a state $\psi$ occupies, averaged 1.3 over four flakes.

**The opposite case.** With $t$ and the flake size held fixed, reduce the disorder width to 8 meV. The participation number rises to about 70 sites and $\langle r\rangle$ to $0.522\pm0.003$. States that overlap throughout the flake repel. Sixty real symmetric $200\times200$ matrices with Gaussian random entries, treated in the same way, gave $0.533\pm0.004$. The flake value lies slightly below this, and larger samples resolve the difference: $0.524\pm0.002$ for the flakes against $0.532\pm0.001$ for the random matrices. Mixing in the flake is incomplete: the eigenvectors of a $400\times400$ random symmetric matrix occupy about 135 sites, roughly twice the 70 found here.

**Flake size.** At a fixed disorder width of 24 meV and the same hopping, flakes of $6\times6$ sites gave $0.464\pm0.003$ and flakes of $20\times20$ sites $0.416\pm0.003$. The ratio falls towards the benchmark as the flake grows, but at 60 nm it is still 0.030 above it. The condition is thus not strong disorder in itself, but a localisation length much smaller than the flake. An intermediate $\langle r\rangle$ belongs to a material and a size together.

**What the ratio cannot prove.** Merge the spectra of two independent weakly disordered flakes, as if two uncoupled symmetry sectors had been recorded together. Levels of different sectors do not repel, and 25 such pairs gave $0.420\pm0.003$. This cannot be distinguished from the 0.416 above, although the states in each sector are spread out. A low ratio is evidence for localisation only after the sectors have been separated, and is best supported by a direct measure of the extent of the states.

**How many flakes are needed.** The middle 200 levels of one flake supply 198 ratios. Were these independent, their mean would scatter by $0.280/\sqrt{198}=0.020$. Sampling 2000 sets of 400 independent levels gave 0.023, because successive ratios share a spacing. The strong- and weak-disorder means differ by 0.134, about six times this scatter. One fully resolved spectrum can therefore tell these two cases apart, but not 0.388 from 0.416.

## The model beside a real flake

The strongly disordered flake is meant to resemble monolayer MoS$_2$ on SiO$_2$, with sulphur vacancies as sites. Its site density, $1.1\times10^{13}$ cm$^{-2}$, is of the rough order found in defective samples. A disorder width of 150 meV is a strong but plausible choice for a rough, charged substrate; the hopping is a round model value, and the 8 meV case is a contrast, not typical of such a substrate. Real vacancies do not form a square array, and their coupling does not stop at nearest neighbours. Displacing each site by up to 0.5 nm along each axis and coupling all pairs at distance $R$ by $t\,e^{-(R-3\,\mathrm{nm})/(1\,\mathrm{nm})}$ gave $0.388\pm0.003$, no resolved change. This is still a slightly distorted lattice. Placing the 400 sites fully at random on the sulphur lattice, with the same hopping law, gave $0.394\pm0.002$, a small rise above the benchmark. The site energies are drawn independently, whereas charges in the oxide produce a potential that varies smoothly in space. If it varies little between neighbouring sites, their levels mix more easily and $\langle r\rangle$ can rise above the benchmark even at a large disorder width. The values given above do not include this effect. Replacing the independent energies by the potential of random charges 1–5 nm below the surface, scaled to the same rms of 43 meV, gave $0.399\pm0.003$. A sulphur vacancy also has more than one orbital in the gap, and its empty level is an orbital doublet. An unsplit doublet acts like an exact spin pair and sends $r$ to zero. For two levels per site without hopping, a fixed splitting of 0.02 meV gave $\langle r\rangle=0.16$ and 0.1 meV gave 0.36, while 2 meV and 50 meV returned the benchmark. The one-orbital model therefore applies only if the doublet is split by much more than the level spacing; the effect of hopping between doublets was not computed. Spin-orbit coupling is left out as well. It can change the value of $\langle r\rangle$ for extended states, but not the benchmark for independent levels, provided each time-reversed pair is counted once.

Interactions are the more serious omission. For point charges at the surface of an oxide of relative permittivity 3.9, with vacuum above, the effective permittivity is $(1+3.9)/2=2.45$. Two electrons a full flake side apart then repel by 9.8 meV, some 26 level spacings. The spectrum computed here is that of one electron added to an empty defect band. It should not be read as the sequence of energies at which successive electrons enter, and the ratio for that sequence was not calculated.

Temperature limits what can be seen. A level probed by tunnelling from a thermal contact is broadened by the derivative of the Fermi function, proportional to $y/(1+y)^2$ with $y=e^{E/k_BT}$. This falls to half its maximum of $1/4$ when $y^2-6y+1=0$, or $y=3\pm2\sqrt2$, so the full width is $2\ln(3+2\sqrt2)\,k_BT=3.53\,k_BT$. It equals the mean spacing at 1.25 K. At 300 K it is 91 meV, about 240 spacings, and a contact that couples to the whole flake cannot resolve individual levels. Even at low temperature, the level lifetime must be well above $\hbar/(0.379\ \text{meV})=1.7$ ps. Since $P(r)$ is largest at small $r$, resolving the closest pairs in a single spectrum of the whole flake requires a width well below the mean spacing, and hence a temperature far below 1 K. Unresolved pairs are the ones that carry small ratios, so losing them raises $\langle r\rangle$ and imitates repulsion. If independent levels closer than the thermal width are recorded as one, the apparent mean is 0.40 at 0.03 K, 0.44 at 0.1 K and 0.51 at 0.3 K, the last close to the weak-disorder value. A local probe is less restricted when the states are strongly localised. Levels close in energy then mostly sit on different sites and can often be recorded one at a time, provided each peak position is found to much better than the mean spacing.
